# Dipole length and oscillator strength of an infinite quantum well

**Common data**

An electron of constant effective mass $m$ is confined between impenetrable walls at $z=0$ and $z=L$. The potential between the walls is zero, and motion in the $x,y$ plane is free with the same mass in every subband. The levels for motion along $z$ are labelled $n=1,2,\dots$ The dipole matrix element and the oscillator strength of the transition $a\to b$ are

$$z_{ab}=\int_0^L\psi_a\,z\,\psi_b\,dz,\qquad f_{ab}=\frac{2m}{\hbar^2}(E_b-E_a)|z_{ab}|^2 .$$

The dipole length is $|z_{ab}|$. The factor $E_b-E_a$ has a physical origin. In weak light polarized along $z$, the transition rate is proportional to $|z_{ab}|^2$, and each absorption removes the energy $E_b-E_a$ from the light. For a given spectral intensity, the absorbed power is therefore proportional to $f_{ab}$.

## Part (a)

**Question.** Find the states and levels. Show that light polarized in the plane does not drive $1\to2$, and calculate the dipole length of this transition for polarization along $z$.

**Model answer.** Inside the well, $-(\hbar^2/2m)\psi''=E\psi$. The solution that vanishes at $z=0$ is $\sin kz$, and the wall at $z=L$ requires $kL=n\pi$. Since the average of $\sin^2$ over the well is $1/2$, normalization gives

$$\psi_n=\sqrt{\frac2L}\,\sin\frac{n\pi z}{L},\qquad E_n=\frac{\hbar^2\pi^2n^2}{2mL^2},\qquad E_2-E_1=\frac{3\hbar^2\pi^2}{2mL^2}.$$

A full state is a product $\psi_n(z)\chi(x,y)$. For polarization along $x$ the matrix element factorizes into $\langle\psi_2|\psi_1\rangle\langle\chi'|x|\chi\rangle$. The first factor is zero because the two states are orthogonal, so there is no transition.

For polarization along $z$, the integral needed, with integer $k\neq0$, follows by parts:

$$I_k=\int_0^L z\cos\frac{k\pi z}{L}\,dz=\left[\frac{L}{k\pi}\,z\sin\frac{k\pi z}{L}\right]_0^L-\frac{L}{k\pi}\int_0^L\sin\frac{k\pi z}{L}\,dz .$$

The bracket vanishes at both ends. The integral of the sine is $-(L/k\pi)[\cos(k\pi z/L)]_0^L$, and the two minus signs combine to give

$$I_k=\frac{L^2}{k^2\pi^2}\left[(-1)^k-1\right].$$

This is $-2L^2/(k^2\pi^2)$ for odd $k$ and zero for even $k$. With $2\sin A\sin B=\cos(A-B)-\cos(A+B)$,

$$z_{12}=\frac1L\int_0^L z\left[\cos\frac{\pi z}{L}-\cos\frac{3\pi z}{L}\right]dz=\frac{I_1-I_3}{L}=\frac{L}{\pi^2}\left(-2+\frac29\right)=-\frac{16L}{9\pi^2}.$$

The dipole length is

$$|z_{12}|=\frac{16L}{9\pi^2}\approx0.180\,L .$$

The minus sign has no physical meaning, since reversing the sign of $\psi_2$ removes it. Moving the origin by $d$ adds $d\,\langle\psi_1|\psi_2\rangle=0$, so the result does not depend on where $z$ is measured from.

## Part (b)

**Question.** Find $f_{1n}$ for every $n>1$, and evaluate $f_{12}$.

**Model answer.** The same product formula gives $z_{1n}=(I_{n-1}-I_{n+1})/L$. For odd $n$, both indices are even and both integrals vanish. This is a parity rule: about the centre of the well, $\psi_1$ and $\psi_n$ are then both even, while the displacement is odd. For even $n$, both indices are odd, and

$$z_{1n}=-\frac{2L}{\pi^2}\left[\frac1{(n-1)^2}-\frac1{(n+1)^2}\right]=-\frac{2L}{\pi^2}\,\frac{(n+1)^2-(n-1)^2}{(n^2-1)^2}=-\frac{8nL}{\pi^2(n^2-1)^2}.$$

The energy difference contributes $(2m/\hbar^2)(E_n-E_1)=\pi^2(n^2-1)/L^2$. Hence, for even $n$,

$$f_{1n}=\frac{\pi^2(n^2-1)}{L^2}\,\frac{64n^2L^2}{\pi^4(n^2-1)^4}=\frac{64n^2}{\pi^2(n^2-1)^3}.$$

The width and the mass have cancelled. For $n=2$,

$$f_{12}=\frac{64\cdot4}{27\pi^2}=\frac{256}{27\pi^2}\approx0.9607 .$$

The next values are $f_{14}\approx0.0307$ and $f_{16}\approx0.0054$. At large $n$ the strength falls as $64/(\pi^2n^4)$.

## Part (c)

**Question.** Without summing the series, find the total of all $f_{1n}$. What share of it belongs to $1\to2$?

**Model answer.** Let $H=-(\hbar^2/2m)\,d^2/dz^2$ and $\varphi=z\psi_1$. The function $\varphi$ vanishes at both walls, as $\psi_1$ does. Two integrations by parts give

$$\int_0^L\psi_n\varphi''\,dz=\left[\psi_n\varphi'-\psi_n'\varphi\right]_0^L+\int_0^L\psi_n''\varphi\,dz .$$

The bracket is zero because $\psi_n$ and $\varphi$ vanish at the walls. Since $-(\hbar^2/2m)\psi_n''=E_n\psi_n$,

$$\langle\psi_n|(H-E_1)\varphi\rangle=(E_n-E_1)\langle\psi_n|\varphi\rangle=(E_n-E_1)z_{n1}.$$

The states $\psi_n$ form a complete set, so the scalar product of $\varphi$ with $(H-E_1)\varphi$ is the sum of the products of their components:

$$\sum_n(E_n-E_1)|z_{1n}|^2=\langle\varphi|(H-E_1)\varphi\rangle .$$

To evaluate the right side, use $\varphi''=2\psi_1'+z\psi_1''$:

$$(H-E_1)\varphi=-\frac{\hbar^2}{m}\psi_1'+z\left(-\frac{\hbar^2}{2m}\psi_1''-E_1\psi_1\right)=-\frac{\hbar^2}{m}\psi_1' .$$

The bracket vanished by the Schrödinger equation for $\psi_1$. Then, with $\psi_1\psi_1'=\tfrac12(\psi_1^2)'$,

$$-\frac{\hbar^2}{m}\int_0^Lz\psi_1\psi_1'\,dz=-\frac{\hbar^2}{2m}\left(\left[z\psi_1^2\right]_0^L-\int_0^L\psi_1^2\,dz\right)=\frac{\hbar^2}{2m}.$$

Multiplication by $2m/\hbar^2$ gives the sum rule

$$\sum_nf_{1n}=1 .$$

The term $n=1$ contributes nothing, because its energy difference is zero. The share of $1\to2$ is therefore $f_{12}$ itself, about 96 percent. The transitions to all higher levels share the remaining 3.9 percent, of which $1\to4$ takes 3.1. Numerical summation of the series from part (b) also gives 1.00000000.

The harmonic oscillator shows why one transition can dominate. Its ground state is a Gaussian, and $z$ times this Gaussian is proportional to the first excited state. Light then connects the ground state to that one level, which carries the whole strength. In the box, $(z-L/2)\psi_1$ is odd about the centre with a single node there, as $\psi_2$ is, but it is not an eigenstate. Its components along $\psi_4,\psi_6,\dots$ hold only 0.7 percent of its squared norm. Weighted by their larger energy differences, they carry the missing 4 percent of the strength.

## Part (d)

**Question.** Does the 96 percent survive (i) if the free-electron mass $m_0$ replaces $m$ in the definition of $f$, and (ii) if the electron starts in the second subband?

**Model answer.** (i) Every strength is multiplied by $m_0/m$, and so is the total. For $m=0.2\,m_0$, $f_{12}$ becomes 4.80 and the total 5.00. The share is unchanged, but the number 0.96 belongs to the definition with the effective mass.

(ii) For odd $a+b$, the steps of part (b) give

$$z_{ab}=-\frac{2L}{\pi^2}\left[\frac1{(b-a)^2}-\frac1{(b+a)^2}\right]=-\frac{8abL}{\pi^2(b^2-a^2)^2},$$

$$f_{ab}=\frac{\pi^2(b^2-a^2)}{L^2}|z_{ab}|^2=\frac{64a^2b^2}{\pi^2(b^2-a^2)^3}.$$

From the second subband, $f_{21}=-0.961$, $f_{23}=1.868$ and $f_{25}=0.070$. The negative value describes emission, in which the electron gives energy to the light. The proof in part (c) used only the wall conditions, the Schrödinger equation and the normalization of the initial state, so the total is again 1. A positive strength can now exceed the total because a negative one compensates it. The statement about 96 percent of the total therefore holds for an electron that starts in the lowest subband.

## Part (e)

**Question.** A GaN well is 4.0 nm wide, with $m=0.2\,m_0$. It is grown on a nonpolar face, so that no polarization field points across it. Using hard walls, find the transition energy, the wavelength and the dipole length.

**Model answer.** With $\hbar^2/2m=0.1905\ \mathrm{eV\,nm^2}$,

$$E_1=0.1905\left(\frac{\pi}{4.0}\right)^2\mathrm{eV}=0.1175\ \mathrm{eV},\qquad E_2=4E_1=0.470\ \mathrm{eV}.$$

The transition energy is $3E_1=0.3525$ eV, which corresponds to a wavelength of 3.52 µm in the infrared. The dipole length is

$$|z_{12}|=0.18013\times4.0\ \mathrm{nm}=0.7205\ \mathrm{nm},$$

so the dipole moment is $e|z_{12}|=1.154\times10^{-28}$ C m. These values recover the strength:

$$f_{12}=\frac{0.3525\times0.7205^2}{0.1905}=0.961 .$$

## Part (f)

**Question.** The hard-wall model was changed in two ways, one at a time, with width and mass held fixed. In the first case the walls were lowered to 0.8 eV, with the same mass in the barriers. In the second the walls stayed hard, but a field of 2 MV/cm was applied across the well. Numerical solution gave:

| Case | $E_2-E_1$ (eV) | $\lvert z_{12}\rvert$ (nm) | $f_{12}$ |
|---|---|---|---|
| Hard walls | 0.3525 | 0.7205 | 0.961 |
| 0.8 eV barriers | 0.2196 | 0.9199 | 0.976 |
| 2 MV/cm field | 0.4204 | 0.6293 | 0.874 |

Show that the sum rule survives both changes, and interpret the figures. Then estimate the effect of an energy-dependent mass and of temperature, and judge the model for a real well.

**Model answer.** *Sum rule.* Add a potential $V(z)$ to $H$. It multiplies $z\psi_1$ just as it multiplies $\psi_1$, so

$$(H-E_1)z\psi_1=-\frac{\hbar^2}{m}\psi_1'+z(H-E_1)\psi_1=-\frac{\hbar^2}{m}\psi_1' ,$$

as before. With finite barriers, the boundary terms vanish because $\psi_1$ decays exponentially outside the well, and the sum must include the unbound states. The total remains 1 for any such potential, provided the mass is constant.

From the lowest state no strength is negative, so $f_{12}\le1$, which means

$$|z_{12}|\le\sqrt{\frac{\hbar^2}{2m(E_2-E_1)}} .$$

*Finite barriers.* The wave functions now extend into the barriers. The transition energy is 38 percent below the hard-wall value, and the dipole length is 28 percent above it. The bound above is $\sqrt{0.1905/0.2196}=0.931$ nm, close to the computed 0.920 nm. The two large changes nearly cancel in $f_{12}$, which rises by only 0.015. The wavelength lengthens to $3.517\times0.3525/0.2196=5.65$ µm.

*Field.* The potential drop across the well is $0.2\ \mathrm{V/nm}\times4.0\ \mathrm{nm}=0.80$ V, or 0.80 eV for one electron. The coupling of the two lowest levels is smaller, $eF|z_{12}|=0.144$ eV, or 0.41 of their spacing. The perturbation is moderate: second order gives a transition energy of 0.429 eV against the computed 0.420 eV, but the states are noticeably mixed. The field destroys the symmetry about the centre, and the forbidden transition $1\to3$ acquires a strength of 0.068. The share of $1\to2$ falls to 87 percent.

*Energy-dependent mass.* Take two coupled bands separated by a gap $E_g$, neglecting all other bands and the free-electron term $\hbar^2k^2/2m_0$ on the diagonal. With energy measured from the upper band edge and coupling $Pk$, the levels satisfy

$$\det\begin{pmatrix}-E&Pk\\Pk&-E_g-E\end{pmatrix}=0\quad\Rightarrow\quad E(E+E_g)=P^2k^2 .$$

At small $k$ this must reduce to $E=\varepsilon$, with $\varepsilon=\hbar^2k^2/2m$, so $P^2k^2=E_g\varepsilon$. The positive root is

$$E=\frac{E_g}2\left(\sqrt{1+\frac{4\varepsilon}{E_g}}-1\right).$$

With $E_g=3.4$ eV and the hard-wall values $\varepsilon=0.1175$ and 0.470 eV, the transition energy becomes 0.305 eV, a fall of 13.5 percent. For $m=0.2\,m_0$ the neglected free-electron term supplies a fifth of the band curvature. Keeping it, with $P$ refitted to the same mass, gives 0.321 eV, a fall of 9 percent, so the effect is of the order of 10 percent. This estimate should not simply be added to the barrier effect, because lower barriers also change the wave numbers. The sum rule above does not cover this case, since it assumed a constant mass.

*Temperature.* Both subbands have the same in-plane density of states. In a lightly filled well, the population ratio is therefore $N_2/N_1=e^{-(E_2-E_1)/k_BT}$. With the hard-wall spacing it is $1.2\times10^{-6}$ at 300 K and $2.8\times10^{-4}$ at 500 K. The smaller spacing with 0.8 eV barriers raises these to about $2\times10^{-4}$ and $6\times10^{-3}$. Nearly all electrons still start in the lowest subband, as the 96 percent requires. Lightly filled means a sheet density well below $mk_BT/\pi\hbar^2$, about $2\times10^{12}\ \mathrm{cm^{-2}}$ at 300 K. With 0.8 eV barriers, Fermi statistics at $10^{13}\ \mathrm{cm^{-2}}$ give $4\times10^{-3}$ at 300 K and $3\times10^{-2}$ at 500 K, and about 0.1 at $2\times10^{13}\ \mathrm{cm^{-2}}$.

*The real well.* The mass, gap and barrier are rough typical values for GaN between AlGaN barriers with about half aluminium. Among the effects sized here, the hard walls cause the largest error in the transition energy: their value is 61 percent above that for 0.8 eV barriers. They are thus a poor guide to the wavelength of this well, although the share of $1\to2$ moves little. GaN transistors are commonly grown on the polar face, where fields of the order of MV/cm occur. There the flat-bottomed well is the wrong starting point. The field calculation above kept hard walls, although the potential drop equals the barrier height, so it does not predict a device. It also understates the shift of the line. With the 0.8 eV barriers kept, the same field raises the transition energy from 0.22 eV to about 0.34 eV, by more than half, against 19 percent for hard walls. The share of $1\to2$ falls to between 85 and 89 percent as the field in the barriers is varied from 2 MV/cm, opposite to that in the well, to zero. Unequal masses in well and barrier are also left out, as is the collective shift of the line by the interaction between electrons in a heavily doped well. A two-level estimate with relative permittivity 9.5 puts that shift at about 22 percent upward at $10^{13}\ \mathrm{cm^{-2}}$ for the 0.8 eV barriers, and at about half of that for hard walls. The static charge of the electrons also narrows the level spacing. With the donors inside the well the net shift stays near 20 percent, but with remote donors it drops to about 9 percent.

## Numbers as computed

```
INPUTS (rough typical values)
well width L = 4.0 nm
effective mass / free mass = 0.20
barrier height = 0.80 eV
band gap of the well = 3.4 eV
HARD-WALL WELL
hbar^2/(2m) = 0.19050 eV nm^2
E_1 = 0.1175 eV
E_2 = 0.4700 eV
E_2 - E_1 = 0.3525 eV
wavelength of 1->2 = 3.517 um
|z_12|/L = 0.18013 (no unit)
|z_12| from formula = 0.72051 nm
|z_12| from quadrature = 0.72051 nm
dipole moment e|z_12| = 1.1544e-28 C m
OSCILLATOR STRENGTHS (no unit)
f_12 = 0.960675
f_14 = 0.030742
f_16 = 0.005445
all transitions above 1->2 together = 0.039325
sum of the infinite series = 1.00000000
f_12 from diagonalization = 0.960671
sum from diagonalization = 0.999995
f_12 with free mass in definition = 4.8034
total with free mass in definition = 5.0000
from second subband: f_21 = -0.960675
from second subband: f_23 = 1.867552
from second subband: f_25 = 0.070020
sum from second subband = 0.999980
FINITE BARRIER
E_1 = 0.0754 eV
E_2 = 0.2950 eV
E_2 - E_1 = 0.2196 eV
|z_12| = 0.9199 nm
f_12 = 0.9755 (no unit)
sum of strengths = 1.00000 (no unit)
ENERGY-DEPENDENT MASS (two-band estimate, hard walls)
E_2 - E_1 = 0.3048 eV
change of E_2 - E_1 = -13.5 percent
POLARIZATION FIELD (hard walls)
field = 2.0 MV/cm
potential drop across well = 0.80 eV
E_2 - E_1 = 0.4204 eV
|z_12| = 0.6293 nm
f_12 = 0.8739 (no unit)
f_13 = 0.0683 (no unit)
sum of strengths = 0.99999 (no unit)
TEMPERATURE (lightly filled hard-wall well)
population ratio N_2/N_1 at 300 K = 1.20e-06
population ratio N_2/N_1 at 500 K = 2.80e-04
```
